# Linearised Poisson-Boltzmann in a periodic cell: neutrality and the potential's zero: test program

```python
"""
Result under test: in a periodic cell the linearised Poisson-Boltzmann equation
    div(eps grad phi) - K S phi = -4 pi rho
gives an ion charge equal to minus the slab charge Q, for any Q, and has one
solution only, with integral(S phi) = 4 pi Q / K.
phi: potential of a positive unit charge, zero in the ion reservoir
eps: permittivity; S: ion access (0 in the slab, 1 in the electrolyte)
K = 4 pi sum(z^2 c)/kT = eps_bulk*kappa^2; rho: slab charge density
The general tests use atomic units, the worked example eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy import integrate, sparse, special
from scipy.sparse.linalg import spsolve

FOUR_PI = 4 * np.pi


def close(a, b, rel):
    return abs(a - b) <= rel * max(abs(a), abs(b))


# ---- Linearisation of the ion charge for a neutral 2:1 reservoir, kT = 1
valence, conc = np.array([2.0, -1.0]), np.array([1.0, 2.0])


def boltzmann_charge(phi):
    return np.sum(valence * conc * np.exp(-valence * phi))


slope = (boltzmann_charge(1e-4) - boltzmann_charge(-1e-4)) / 2e-4
assert abs(boltzmann_charge(0.0)) < 1e-14
assert close(slope, -np.sum(valence**2 * conc), 1e-6)

# ---- Two-dimensional periodic cell, Fourier collocation, expanded operator
N = 35
grid = 2 * np.pi * np.arange(N) / N
wave = np.fft.fftfreq(N, 1 / N)
one = np.eye(N)
D = np.real(np.fft.ifft(1j * wave[:, None] * np.fft.fft(one, axis=0), axis=0))
X, Z = [m.ravel() for m in np.meshgrid(grid, grid, indexing="ij")]
cell_weight = (2 * np.pi / N) ** 2
S = 1 / (1 + np.exp(4 * (np.cos(Z) + 0.2 * np.cos(X))))
S_x = 0.8 * np.sin(X) * S * (1 - S)
S_z = 4.0 * np.sin(Z) * S * (1 - S)
eps = 1 + 9 * S
K = 10.0
poisson = eps[:, None] * (np.kron(D @ D, one) + np.kron(one, D @ D))
poisson += 9 * S_x[:, None] * np.kron(D, one)
poisson += 9 * S_z[:, None] * np.kron(one, D)
screened = poisson - np.diag(K * S)
response = np.linalg.inv(screened)


def integral(f):
    return cell_weight * np.sum(f)


def unit_blob(x0, z0):
    """Smooth periodic blob, normalised by its analytic integral."""
    norm = (2 * np.pi * special.ive(0, 4.0)) ** 2
    return np.exp(4 * (np.cos(X - x0) + np.cos(Z - z0) - 2)) / norm


def potential(rho):
    return response @ (-FOUR_PI * rho)


blob = unit_blob(0.7, 0.4)
dipole = blob - unit_blob(2.5, 1.3)

# Neutralisation for several charges and shapes
for q_test in (-0.7, 0.3, 2.0):
    phi_test = potential(q_test * blob + 1.5 * dipole)
    assert close(-K * integral(S * phi_test) / FOUR_PI, -q_test, 1e-6)

# A neutral dipole moves the plain average but not the S-weighted one
phi_dipole = potential(dipole)
dipole_S_mean = integral(S * phi_dipole) / integral(S)
dipole_plain_mean = np.mean(phi_dipole)
assert abs(dipole_S_mean) < 1e-6 and abs(dipole_plain_mean) > 1e-3

# Without ions: one free constant, and no solution for a charged cell
U, sing, Vt = np.linalg.svd(poisson)
sing_screened = np.linalg.svd(screened, compute_uv=False)
assert sing[-1] < 1e-8 and sing[-2] > 0.1 and sing_screened[-1] > 0.1
unsolvable_charged = abs(U[:, -1] @ blob) / np.linalg.norm(blob)
unsolvable_neutral = abs(U[:, -1] @ dipole) / np.linalg.norm(dipole)
assert unsolvable_charged > 0.1 and unsolvable_neutral < 1e-3

# Recover the lost constant of a potential known only up to a constant
Q = -0.7
rho = Q * blob + dipole
phi = potential(rho)
ion_charge = -K * integral(S * phi) / FOUR_PI
source = -FOUR_PI * rho + K * S * phi
floating = Vt[:-1].T @ ((U[:, :-1].T @ source) / sing[:-1])
offset = (FOUR_PI * Q / K - integral(S * floating)) / integral(S)
assert np.max(abs(floating + offset - phi)) < 1e-6 * np.max(abs(phi))
assert abs(offset) > 1e-3

# Vanishing ion strength: the uniform part diverges, the variation does not
weak = [np.linalg.solve(poisson - np.diag(k * S), -FOUR_PI * rho)
        for k in (1e-3, 1e-4)]
assert close(np.mean(weak[1]) / np.mean(weak[0]), 10.0, 0.05)
assert close(np.ptp(weak[1]), np.ptp(weak[0]), 0.01)


# Free-energy derivative with respect to the slab charge
def free_energy(q):
    density = q * blob + dipole
    return 0.5 * integral(density * potential(density))


energy_slope = (free_energy(Q + 0.5) - free_energy(Q - 0.5)) / 1.0
assert close(energy_slope, integral(blob * phi), 1e-5)

# The full Poisson-Boltzmann equation also neutralises the slab
kT_test = 0.5
phi_full = phi.copy()
for _ in range(40):
    u = phi_full / kT_test
    defect = poisson @ phi_full - K * S * kT_test * np.sinh(u) + FOUR_PI * rho
    step = np.linalg.solve(poisson - np.diag(K * S * np.cosh(u)), -defect)
    phi_full += step
    if np.max(abs(step)) < 1e-10:
        break
assert np.max(abs(step)) < 1e-8
ion_full = -K * kT_test * integral(S * np.sinh(phi_full / kT_test)) / FOUR_PI
assert close(ion_full, -Q, 1e-5)
assert np.max(abs(phi_full - phi)) > 1e-3 * np.max(abs(phi))

# ---- Worked example in eV and angstrom: planar slab in a 1:1 electrolyte
coulomb = const.e / (FOUR_PI * const.epsilon_0) * 1e10      # eV angstrom
temperature = 298.15
kT = const.k * temperature / const.e
molar = 1.0
c_ion = molar * 1e3 * const.N_A * 1e-30                     # per cubic angstrom
eps_bulk, eps_gap, gap = 78.0, 6.0, 3.0
area, metal, width, charge = 50.0, 10.0, 30.0, -0.2


def inverse_debye(eps_b):
    return np.sqrt(2 * FOUR_PI * coulomb * c_ion / (eps_b * kT))


def closed_form(q, w, eps_b=eps_bulk, eps_c=eps_gap, d=gap):
    """Potentials of slab, ion plane, midplane; electrolyte and cell means."""
    kap = inverse_debye(eps_b)
    flux = FOUR_PI * coulomb * q / (2 * area)
    plane = flux / (eps_b * kap * np.tanh(kap * w / 2))
    mid = flux / (eps_b * kap * np.sinh(kap * w / 2))
    slab = plane + flux * d / eps_c
    mean_el = 2 * flux / (eps_b * kap**2 * w)
    mean_cell = (metal * slab + d * (slab + plane) + w * mean_el)
    return slab, plane, mid, mean_el, mean_cell / (metal + 2 * d + w)


def ion_law(u, law, packing):
    """Reduced ion charge and its derivative for three ion models."""
    if law == "linear":
        return u, np.ones_like(u)
    room = 1 + packing * (np.cosh(u) - 1)
    value = np.sinh(u) / room
    return value, np.cosh(u) / room - packing * value**2


def layered_solution(q, w, law="linear", packing=0.0, h=0.05):
    """Linear elements on the whole periodic cell, Newton iteration."""
    n_m, n_g, n_w = [int(round(s / h)) for s in (metal, gap, w)]
    eps_el = np.concatenate([np.ones(n_m), np.full(n_g, eps_gap),
                             np.full(n_w, eps_bulk), np.full(n_g, eps_gap)])
    n = len(eps_el)
    ions = np.zeros(n)
    ions[n_m + n_g:n_m + n_g + n_w] = 1.0
    weight = 0.5 * h * (ions + np.roll(ions, 1))
    i = np.arange(n)
    j = (i + 1) % n
    g = eps_el / h
    stiff = sparse.csc_matrix(
        (np.concatenate([g, g, -g, -g]),
         (np.concatenate([i, j, i, j]), np.concatenate([i, j, j, i]))),
        shape=(n, n))
    load = np.zeros(n)
    load[[0, n_m]] = FOUR_PI * coulomb * q / (2 * area)
    strength = eps_bulk * inverse_debye(eps_bulk) ** 2
    pot = np.zeros(n)
    for _ in range(80):
        value, deriv = ion_law(pot / kT, law, packing)
        defect = stiff @ pot + strength * kT * weight * value - load
        jac = (stiff + sparse.diags(strength * weight * deriv)).tocsc()
        change = spsolve(jac, -defect)
        pot += change
        if np.max(abs(change)) < 1e-11:
            break
    assert np.max(abs(change)) < 1e-9
    marks = pot[0], pot[n_m + n_g], pot[n_m + n_g + n_w // 2], np.mean(pot)
    return marks, pot, weight


kappa = inverse_debye(eps_bulk)
slab, plane, mid, mean_el, mean_cell = closed_form(charge, width)
widths = (15.0, 30.0, 60.0)
for w in widths:
    exact = closed_form(charge, w)
    marks, _, _ = layered_solution(charge, w)
    for a, b in zip(marks, (exact[0], exact[1], exact[2], exact[4])):
        assert close(a, b, 2e-3)

# Charge carried by the analytic electrolyte profile, by quadrature
area_potential = integrate.quad(
    lambda s: mid * np.cosh(kappa * s), -width / 2, width / 2)[0]
ion_example = -eps_bulk * kappa**2 * area * area_potential
ion_example /= FOUR_PI * coulomb
assert close(ion_example, -charge, 1e-8)
assert close(area_potential / width, mean_el, 1e-8)

# Full Poisson-Boltzmann results, checked against the Grahame relation
full = {}
for q in (charge, -1.0):
    marks, pot, weight = layered_solution(q, width, "boltzmann")
    reduced = FOUR_PI * coulomb * q / (2 * area * eps_bulk * kappa * kT)
    assert close(marks[1], 2 * kT * np.arcsinh(reduced / 2), 2e-3)
    full[q] = marks[1]
    if q == charge:
        cation_gain = area * c_ion * np.sum(weight * np.expm1(-pot / kT))
        anion_gain = area * c_ion * np.sum(weight * np.expm1(pot / kT))

ion_size = 6.0
packing = 2 * c_ion * ion_size**3
crowded = layered_solution(charge, width, "crowded", packing)[0][1]
sigma = charge / (2 * area)
to_uC = const.e * 1e22                                      # e/A^2 to uC/cm2
limit_charge = abs(charge) * kT / abs(plane)
assert close(closed_form(limit_charge, width)[1], kT, 1e-10)
field_gap = FOUR_PI * coulomb * abs(sigma) / eps_gap
field_bulk = FOUR_PI * coulomb * abs(sigma) / eps_bulk
dipole_rough = 0.4
spacing = (2 * c_ion) ** (-1 / 3)

print("GENERAL PERIODIC CELL (atomic units)")
print(f"slab charge {Q:.4f}, linear ion charge {ion_charge:.8f}")
print(f"full Poisson-Boltzmann ion charge {ion_full:.8f}")
print(f"neutral dipole: S-weighted mean {dipole_S_mean:.1e}")
print(f"neutral dipole: plain cell mean {dipole_plain_mean:.4f}")
print(f"smallest singular value without ions {sing[-1]:.1e}")
print(f"smallest singular value with ions {sing_screened[-1]:.3f}")
print(f"recovered constant {offset:.5f}")
print(f"dA/dq {energy_slope:.6f}, integral of g*phi {integral(blob*phi):.6f}")
print(f"K=1e-3: mean {np.mean(weak[0]):.2f}, range {np.ptp(weak[0]):.4f}")
print(f"K=1e-4: mean {np.mean(weak[1]):.2f}, range {np.ptp(weak[1]):.4f}")
print("WORKED EXAMPLE: INPUTS")
print(f"temperature {temperature:.2f} K, kT {kT:.5f} eV")
print(f"salt {molar:.1f} mol/L, each ion {c_ion:.4e} per A^3")
print(f"permittivity: bulk {eps_bulk:.0f}, compact layer {eps_gap:.0f}")
print(f"metal {metal:.0f} A, each gap {gap:.0f} A, electrolyte {width:.0f} A")
print(f"cell area {area:.0f} A^2, slab charge {charge:.2f} e")
print(f"Coulomb constant {coulomb:.4f} eV A")
print("WORKED EXAMPLE: RESULTS")
print(f"Debye length {1/kappa:.3f} A, kappa*w/2 = {kappa*width/2:.3f}")
print(f"charge per face {sigma:.4f} e/A^2 = {sigma*to_uC:.3f} uC/cm2")
print(f"ion charge by quadrature {ion_example:.6f} e")
print(f"mean potential in electrolyte {mean_el:.5f} eV")
print(f"midplane potential {mid:.6f} eV")
print(f"ion-plane potential {plane:.5f} eV")
print(f"compact-layer drop {slab-plane:.5f} eV")
print(f"slab potential {slab:.5f} eV, electron-level shift {-slab:+.5f} eV")
print(f"capacitance per face {sigma*to_uC/slab:.2f} uF/cm2")
print("width(A)  slab(eV)  midplane(eV)  cell mean(eV)  slab-mean(eV)")
for w in widths:
    r = closed_form(charge, w)
    print(f"{w:5.0f} {r[0]:11.5f} {r[2]:12.6f} {r[4]:12.5f} {r[0]-r[4]:13.5f}")
print("LIMITS AND NEGLECTED EFFECTS")
print(f"linear density turns negative above |Q| = {limit_charge:.3f} e")
print(f"  that is {limit_charge/(2*area)*to_uC:.2f} uC/cm2 per face")
print(f"ion plane, full equation, Q={charge:.1f} e: {full[charge]:.5f} eV")
print(f"full equation: cations {cation_gain:+.4f}, anions {anion_gain:+.4f}")
print(f"ion plane, Q=-1 e: linear {closed_form(-1.0, width)[1]:.5f} eV")
print(f"ion plane, Q=-1 e: full {full[-1.0]:.5f} eV")
print(f"rough ion size {ion_size:.0f} A, bulk packing {packing:.3f}")
print(f"ion plane with crowding {crowded:.5f} eV")
print(f"mean ion spacing {spacing:.2f} A")
print(f"pair energy at that spacing {coulomb/(eps_bulk*spacing):.4f} eV")
print(f"field: compact {field_gap:.4f} V/A, ion plane {field_bulk:.5f} V/A")
print(f"rough solvent dipole {dipole_rough:.1f} e A; its energy over kT:")
print(f"  compact {dipole_rough*field_gap/kT:.2f}, "
      f"ion plane {dipole_rough*field_bulk/kT:.3f}")
print(f"slab if bulk permittivity is 65: "
      f"{closed_form(charge, width, eps_b=65.0)[0]:.5f} eV")
print(f"slab if compact permittivity is 10: "
      f"{closed_form(charge, width, eps_c=10.0)[0]:.5f} eV")
print(f"slab if gap is 2.5 A: {closed_form(charge, width, d=2.5)[0]:.5f} eV")
print("finished without a failed check")
```

Output:

```
GENERAL PERIODIC CELL (atomic units)
slab charge -0.7000, linear ion charge 0.70000000
full Poisson-Boltzmann ion charge 0.70000000
neutral dipole: S-weighted mean -1.2e-11
neutral dipole: plain cell mean 0.1094
smallest singular value without ions 2.3e-12
smallest singular value with ions 1.917
recovered constant -0.03596
dA/dq 0.173729, integral of g*phi 0.173729
K=1e-3: mean -445.63, range 1.0312
K=1e-4: mean -4456.33, range 1.0312
WORKED EXAMPLE: INPUTS
temperature 298.15 K, kT 0.02569 eV
salt 1.0 mol/L, each ion 6.0221e-04 per A^3
permittivity: bulk 78, compact layer 6
metal 10 A, each gap 3 A, electrolyte 30 A
cell area 50 A^2, slab charge -0.20 e
Coulomb constant 14.3996 eV A
WORKED EXAMPLE: RESULTS
Debye length 3.032 A, kappa*w/2 = 4.947
charge per face -0.0020 e/A^2 = -3.204 uC/cm2
ion charge by quadrature 0.200000 e
mean potential in electrolyte -0.00284 eV
midplane potential -0.000200 eV
ion-plane potential -0.01407 eV
compact-layer drop -0.18095 eV
slab potential -0.19502 eV, electron-level shift +0.19502 eV
capacitance per face 16.43 uF/cm2
width(A)  slab(eV)  midplane(eV)  cell mean(eV)  slab-mean(eV)
   15    -0.19522    -0.002389     -0.08600      -0.10922
   30    -0.19502    -0.000200     -0.05789      -0.13713
   60    -0.19502    -0.000001     -0.03504      -0.15998
LIMITS AND NEGLECTED EFFECTS
linear density turns negative above |Q| = 0.365 e
  that is 5.85 uC/cm2 per face
ion plane, full equation, Q=-0.2 e: -0.01390 eV
full equation: cations +0.1135, anions -0.0865
ion plane, Q=-1 e: linear -0.07035 eV
ion plane, Q=-1 e: full -0.05754 eV
rough ion size 6 A, bulk packing 0.260
ion plane with crowding -0.01403 eV
mean ion spacing 9.40 A
pair energy at that spacing 0.0196 eV
field: compact 0.0603 V/A, ion plane 0.00464 V/A
rough solvent dipole 0.4 e A; its energy over kT:
  compact 0.94, ion plane 0.072
slab if bulk permittivity is 65: -0.19636 eV
slab if compact permittivity is 10: -0.12264 eV
slab if gap is 2.5 A: -0.16486 eV
finished without a failed check
```
